# Why room-temperature oxide stress is not the growth stress: a numerical check

```python
"""Residual stress of an oxide scale versus its growth stress.

Result under test, for a foil oxidized on both faces:
  sigma_R = (B_R/B_ox)*sigma_g + B_R*Theta - B_R*De
sigma_g : oxide in-plane stress at the oxidation temperature (tension > 0)
sigma_R : oxide in-plane stress after cooling to room temperature
B       : 1/(1/M_o + r/M_m), M = E/(1-nu), r = 2*h_oxide/h_metal
Theta   : integral of (alpha_metal-alpha_oxide) from T_ox to T_room
De      : change on cooling of oxide minus metal inelastic strain
Also tested: the memory factor d(sigma_R)/d(sigma_g).
The reference calculation uses 3D Hooke equations and tensor creep flow.
Stress and modulus in GPa, temperature in K, time in s, thickness in um.
"""
import numpy as np
from scipy.constants import k, e
from scipy.integrate import quad, simpson, solve_ivp

KB = k / e                       # eV/K
T_OX, T_ROOM = 1373.0, 300.0
H_OXIDE, H_METAL = 1.0, 200.0
RATIO = 2 * H_OXIDE / H_METAL
SIGMA_G = -0.2
# Rough model values; A is the uniaxial creep rate at stress s and T_OX.
OXIDE = dict(E=400.0, dE=0.05, nu=0.25, a=6.0e-6, da=4.0e-9,
             A=2.0e-8, s=0.1, n=1, Q=4.4)
METAL = dict(E=220.0, dE=0.10, nu=0.30, a=11.0e-6, da=7.0e-9,
             A=5.0e-8, s=0.002, n=5, Q=3.0)
Q_GROWTH = 3.0                   # eV, for growth continuing on cooling


def young(mat, T):
    return mat["E"] - mat["dE"] * (T - 300.0)


def alpha(mat, T):
    return mat["a"] + mat["da"] * (T - 300.0)


def arrhenius(Q, T):
    return np.exp(-Q / KB * (1 / T - 1 / T_OX))


# ---------- reference calculation: layers in three dimensions ----------
def thermal_strain(mat, T):
    return (mat["a"] * (T - T_OX)
            + mat["da"] / 2 * ((T - 300)**2 - (T_OX - 300)**2))


def lame(mat, T):
    E, nu = young(mat, T), mat["nu"]
    return E * nu / ((1 + nu) * (1 - 2 * nu)), E / (2 * (1 + nu))


def layer_stresses(T, growth, creep_o, creep_m):
    """Solve for common in-plane strain and both normal strains."""
    lo, mo = lame(OXIDE, T)
    lm, mm = lame(METAL, T)
    to, tm = thermal_strain(OXIDE, T), thermal_strain(METAL, T)
    po, zo = to + growth + creep_o, to - 2 * creep_o
    pm, zm = tm + creep_m, tm - 2 * creep_m
    wo, wm = 2 * H_OXIDE, H_METAL
    matrix = np.array([
        [2 * lo, 2 * mo + lo, 0],
        [2 * lm, 0, 2 * mm + lm],
        [wo * 2 * (mo + lo) + wm * 2 * (mm + lm), wo * lo, wm * lm]])
    rhs = np.array([
        2 * lo * po + (2 * mo + lo) * zo,
        2 * lm * pm + (2 * mm + lm) * zm,
        wo * (2 * (mo + lo) * po + lo * zo)
        + wm * (2 * (mm + lm) * pm + lm * zm)])
    strain, normal_o, normal_m = np.linalg.solve(matrix, rhs)
    so = 2 * (mo + lo) * (strain - po) + lo * (normal_o - zo)
    sm = 2 * (mm + lm) * (strain - pm) + lm * (normal_m - zm)
    return so, sm


def tensor_creep_rate(mat, stress, T):
    """In-plane component of incompressible von Mises flow."""
    tensor = np.array([stress, stress, 0.0])
    deviator = tensor - tensor.mean()
    equivalent = np.sqrt(1.5 * np.dot(deviator, deviator))
    if equivalent == 0:
        return 0.0
    rate = (mat["A"] * arrhenius(mat["Q"], T)
            * (equivalent / mat["s"])**mat["n"])
    return 1.5 * rate * deviator[0] / equivalent


def initial_growth_strain(sigma_g):
    return sigma_g / layer_stresses(T_OX, 1.0, 0.0, 0.0)[0]


def simulate(T0, T1, duration, sigma_g=SIGMA_G, start=(0., 0., 0.),
             growth_rate=0.0, points=2):
    """State: oxide creep, metal creep, additional growth strain."""
    g0 = initial_growth_strain(sigma_g)

    def derivative(t, y):
        T = T0 + (T1 - T0) * t / duration
        so, sm = layer_stresses(T, g0 + y[2], y[0], y[1])
        return [tensor_creep_rate(OXIDE, so, T),
                tensor_creep_rate(METAL, sm, T),
                growth_rate * arrhenius(Q_GROWTH, T)]

    times = np.linspace(0, duration, points)
    sol = solve_ivp(derivative, (0, duration), start, method="LSODA",
                    t_eval=times, rtol=1e-10, atol=1e-14,
                    max_step=duration / 50)
    assert sol.success
    temps = T0 + (T1 - T0) * times / duration
    stress = np.array([layer_stresses(T, g0 + y[2], y[0], y[1])
                       for T, y in zip(temps, sol.y.T)])
    return times, temps, stress, sol.y


def cooling_time(rate_per_min):
    return (T_OX - T_ROOM) / (rate_per_min / 60)


# ---------- derived reduced formulas ----------
def biaxial(mat, T):
    return young(mat, T) / (1 - mat["nu"])


def stiffness(T):
    return 1 / (1 / biaxial(OXIDE, T) + RATIO / biaxial(METAL, T))


def misfit_creep_rate(sigma, T):
    oxide = OXIDE["A"] * arrhenius(OXIDE["Q"], T) * sigma / OXIDE["s"]
    n = METAL["n"]
    metal = (METAL["A"] * arrhenius(METAL["Q"], T)
             * RATIO**n * abs(sigma)**(n - 1) * sigma / METAL["s"]**n)
    return 0.5 * (oxide + metal)


def misfit_rate_slope(sigma, T):
    n = METAL["n"]
    oxide = OXIDE["A"] * arrhenius(OXIDE["Q"], T) / OXIDE["s"]
    metal = (METAL["A"] * arrhenius(METAL["Q"], T) * n
             * RATIO**n * np.abs(sigma)**(n - 1) / METAL["s"]**n)
    return 0.5 * (oxide + metal)


B_OX, B_R = stiffness(T_OX), stiffness(T_ROOM)
THETA = quad(lambda T: alpha(METAL, T) - alpha(OXIDE, T),
             T_OX, T_ROOM)[0]


def apparent_growth(sigma_r):
    return B_OX / B_R * (sigma_r - B_R * THETA)


# Cooling at four rates, with strain balance and memory tests.
results = {}
for rate in (1, 10, 100, 1000):
    duration = cooling_time(rate)
    t, T, stress, state = simulate(T_OX, T_ROOM, duration, points=2001)
    sigma = stress[:, 0]
    co, cm = state[0, -1], state[1, -1]
    predicted = B_R / B_OX * SIGMA_G + B_R * THETA - B_R * (co - cm)
    assert abs(sigma[-1] - predicted) < 1e-8
    assert np.all(sigma < 0) and co < 0 < cm
    app = apparent_growth(sigma[-1])
    assert app > SIGMA_G
    exponent = simpson(stiffness(T) * misfit_rate_slope(sigma, T), x=t)
    memory = B_R / B_OX * np.exp(-exponent)
    step = 0.002
    up = simulate(T_OX, T_ROOM, duration, SIGMA_G + step)[2][-1, 0]
    down = simulate(T_OX, T_ROOM, duration, SIGMA_G - step)[2][-1, 0]
    difference = (up - down) / (2 * step)
    # Allowance covers finite-difference curvature and solver error.
    assert abs(difference - memory) < 0.01 * memory + 1e-5
    results[rate] = dict(s=sigma[-1], sm=stress[-1, 1], co=co, cm=cm,
                         app=app, memory=memory, fd=difference,
                         state=state[:, -1])

slow, fast = results[1], results[1000]
assert slow["app"] > 0 > SIGMA_G
assert slow["memory"] < 0.05
assert abs(fast["app"] - SIGMA_G) < 0.02

# Cooling too fast for creep must give the elastic limit.
elastic = B_R / B_OX * SIGMA_G + B_R * THETA
quench = simulate(T_OX, T_ROOM, cooling_time(1e7))[2][-1, 0]
assert abs(quench - elastic) < 1e-4

# Fast reheating after slow cooling must show the apparent growth stress.
reheated = simulate(T_ROOM, T_OX, cooling_time(1e7),
                    start=slow["state"])[2][-1, 0]
assert abs(reheated - slow["app"]) < 1e-4

# Different growth stresses: distinguishable only after fast cooling.
others = {(rate, g): simulate(T_OX, T_ROOM, cooling_time(rate), g)[2][-1, 0]
          for rate in (1, 1000) for g in (0.0, -0.4)}
spread_slow = others[1, 0.0] - others[1, -0.4]
spread_fast = others[1000, 0.0] - others[1000, -0.4]
assert 0 < spread_slow < 0.05 and spread_fast > 0.4

# Growth that balances creep must hold the stress steady at T_OX.
growth_rate = -misfit_creep_rate(SIGMA_G, T_OX)
held = simulate(T_OX, T_OX, 3600.0, growth_rate=growth_rate)[2][-1, 0]
assert abs(held - SIGMA_G) < 1e-7
unfed = simulate(T_OX, T_OX, 3600.0)[2][-1, 0]
assert SIGMA_G < unfed < 0
growing = simulate(T_OX, T_ROOM, cooling_time(1),
                   growth_rate=growth_rate)[2][-1, 0]

# Stored energy from the inverse of the 3D stiffness matrix.
lam, mu = lame(OXIDE, T_ROOM)
hooke = lam * np.ones((3, 3)) + 2 * mu * np.eye(3)
vector = np.array([slow["s"], slow["s"], 0.0])
density = 0.5 * vector @ np.linalg.solve(hooke, vector)
energy = H_OXIDE * slow["s"]**2 / biaxial(OXIDE, T_ROOM) * 1000
assert abs(energy - density * H_OXIDE * 1000) < 1e-9 * energy

print(f"Oxidation, room temperature: {T_OX:.0f}, {T_ROOM:.0f} K")
print(f"Oxide per face, metal thickness: {H_OXIDE:.1f}, {H_METAL:.0f} um")
print(f"Thickness ratio r: {RATIO:.4f}")
print(f"Assumed growth stress: {SIGMA_G:.3f} GPa")
for name, mat in (("Oxide", OXIDE), ("Metal", METAL)):
    print(f"{name} E at room, oxidation T: {young(mat, T_ROOM):.1f}, "
          f"{young(mat, T_OX):.1f} GPa; nu {mat['nu']:.2f}")
    print(f"{name} alpha at room, oxidation T: "
          f"{alpha(mat, T_ROOM)*1e6:.2f}, {alpha(mat, T_OX)*1e6:.2f} 1e-6/K")
    print(f"{name} creep: A {mat['A']:.1e} 1/s at {mat['s']*1000:.0f} MPa, "
          f"n {mat['n']}, Q {mat['Q']:.1f} eV")
print(f"B at room, oxidation T: {B_R:.2f}, {B_OX:.2f} GPa")
print(f"Stiffness factor B_R/B_ox: {B_R/B_OX:.4f}")
print(f"Thermal misfit Theta: {THETA*1e3:.4f} 1e-3")
print(f"Growth part carried to room T: {B_R/B_OX*SIGMA_G:.4f} GPa")
print(f"Elastic thermal part: {B_R*THETA:.4f} GPa")
print(f"Residual stress without creep: {elastic:.4f} GPa")
for rate, v in results.items():
    print(f"Cooling {rate} K/min: residual {v['s']:.4f} GPa, "
          f"apparent growth {v['app']:.4f} GPa")
    print(f"  relaxation: oxide {-B_R*v['co']:.4f}, "
          f"metal {B_R*v['cm']:.4f}, total {B_R*(v['cm']-v['co']):.4f} GPa")
    print(f"  memory factor: formula {v['memory']:.3e}, "
          f"finite difference {v['fd']:.3e}")
print(f"Fast reheating after 1 K/min cooling: {reheated:.4f} GPa")
for (rate, g), value in others.items():
    print(f"Growth {g:.1f} GPa, {rate} K/min: residual {value:.4f} GPa")
print(f"Residual spread, 1 K/min: {spread_slow*1000:.3f} MPa")
print(f"Residual spread, 1000 K/min: {spread_fast*1000:.1f} MPa")
print(f"Growth strain rate balancing creep: {growth_rate:.3e} 1/s")
print(f"Stress after 1 h at T_ox without growth: {unfed:.4f} GPa")
print(f"Continued growth: Q {Q_GROWTH:.1f} eV; 1 K/min residual "
      f"{growing:.4f} GPa")
print(f"  apparent growth stress then: {apparent_growth(growing):.4f} GPa")
print(f"Growth-stress error from 5% in Theta: "
      f"{abs(0.05*B_OX*THETA):.4f} GPa")
room_theta = (alpha(METAL, T_ROOM) - alpha(OXIDE, T_ROOM)) * (T_ROOM - T_OX)
print(f"Thermal part using room-T alphas only: {B_R*room_theta:.4f} GPa")
print(f"Metal stress at room T, 1 K/min: {slow['sm']*1000:.2f} MPa")
print(f"Stored oxide energy per face, 1 K/min: {energy:.2f} J/m2")
print("OK")
```

It prints:

```
Oxidation, room temperature: 1373, 300 K
Oxide per face, metal thickness: 1.0, 200 um
Thickness ratio r: 0.0100
Assumed growth stress: -0.200 GPa
Oxide E at room, oxidation T: 400.0, 346.4 GPa; nu 0.25
Oxide alpha at room, oxidation T: 6.00, 10.29 1e-6/K
Oxide creep: A 2.0e-08 1/s at 100 MPa, n 1, Q 4.4 eV
Metal E at room, oxidation T: 220.0, 112.7 GPa; nu 0.30
Metal alpha at room, oxidation T: 11.00, 18.51 1e-6/K
Metal creep: A 5.0e-08 1/s at 2 MPa, n 5, Q 3.0 eV
B at room, oxidation T: 524.43, 448.92 GPa
Stiffness factor B_R/B_ox: 1.1682
Thermal misfit Theta: -7.0920 1e-3
Growth part carried to room T: -0.2336 GPa
Elastic thermal part: -3.7193 GPa
Residual stress without creep: -3.9529 GPa
Cooling 1 K/min: residual -3.3537 GPa, apparent growth 0.3130 GPa
  relaxation: oxide 0.0293, metal 0.5699, total 0.5993 GPa
  memory factor: formula 2.731e-03, finite difference 2.731e-03
Cooling 10 K/min: residual -3.6927 GPa, apparent growth 0.0228 GPa
  relaxation: oxide 0.0034, metal 0.2568, total 0.2602 GPa
  memory factor: formula 1.799e-01, finite difference 1.799e-01
Cooling 100 K/min: residual -3.9046 GPa, apparent growth -0.1586 GPa
  relaxation: oxide 0.0004, metal 0.0480, total 0.0484 GPa
  memory factor: formula 8.731e-01, finite difference 8.731e-01
Cooling 1000 K/min: residual -3.9476 GPa, apparent growth -0.1954 GPa
  relaxation: oxide 0.0000, metal 0.0053, total 0.0054 GPa
  memory factor: formula 1.132e+00, finite difference 1.132e+00
Fast reheating after 1 K/min cooling: 0.3130 GPa
Growth 0.0 GPa, 1 K/min: residual -3.3507 GPa
Growth -0.4 GPa, 1 K/min: residual -3.3538 GPa
Growth 0.0 GPa, 1000 K/min: residual -3.7180 GPa
Growth -0.4 GPa, 1000 K/min: residual -4.1677 GPa
Residual spread, 1 K/min: 3.158 MPa
Residual spread, 1000 K/min: 449.8 MPa
Growth strain rate balancing creep: 4.500e-08 1/s
Stress after 1 h at T_ox without growth: -0.1514 GPa
Continued growth: Q 3.0 eV; 1 K/min residual -3.3554 GPa
  apparent growth stress then: 0.3115 GPa
Growth-stress error from 5% in Theta: 0.1592 GPa
Thermal part using room-T alphas only: -2.8136 GPa
Metal stress at room T, 1 K/min: 33.54 MPa
Stored oxide energy per face, 1 K/min: 21.09 J/m2
OK
```
